# Zero-Point Energy of Vibrational Polaritons, in Total and per Molecule: test program

```python
# Result under test: N vibrations resonant with one cavity mode change the
# total zero-point energy by w*(sqrt(1 + R^2/(4 w^2)) - 1), about R^2/(8 w),
# when the dipole self-energy is kept; one molecule's share is 1/N of this.
# w: vibrational frequency, R: resonant polariton splitting, g: collective
# coupling, kT: thermal energy. Tests use hbar = 1 and w = 1.
# The worked example uses wavenumbers (cm^-1) for all energies.
import numpy as np
from scipy import constants as const


def hessian(photon_freqs, coupling_rows, vib, self_energy=True):
    """Mass-weighted Hessian; one row of couplings for each cavity mode."""
    photons = np.atleast_1d(np.asarray(photon_freqs, float))
    rows = np.atleast_2d(np.asarray(coupling_rows, float))
    m, n = rows.shape
    field = np.hstack([np.diag(photons), rows])
    matrix = field.T @ field
    if not self_energy:
        matrix[m:, m:] = 0.0
    matrix[m:, m:] += vib**2 * np.eye(n)
    return matrix


def frequencies(*args, **kwargs):
    return np.sqrt(np.linalg.eigvalsh(hessian(*args, **kwargs)))


def zero_point_change(photon_freqs, rows, vib, self_energy=True):
    freqs = frequencies(photon_freqs, rows, vib, self_energy=self_energy)
    n = np.atleast_2d(rows).shape[1]
    return 0.5 * (freqs.sum() - np.sum(photon_freqs) - n * vib)


def closed_change(photon, vib, g):
    return 0.5 * (np.sqrt((photon + vib)**2 + g**2) - photon - vib)


def free_energy_change(lower, upper, vib, kT):
    def log_sinh(f):
        return np.log(np.sinh(f / (2 * kT)))
    return kT * (log_sinh(lower) + log_sinh(upper) - 2 * log_sinh(vib))


# Many molecules with unequal couplings: bright and dark modes, total change
rng = np.random.default_rng(4)
g = 0.3
couplings = rng.normal(size=40)
couplings *= g / np.linalg.norm(couplings)
modes = frequencies([1.0], couplings, 1.0)
assert np.allclose(modes[1:-1], 1.0, atol=1e-12)
assert abs(modes[-1] - modes[0] - g) < 1e-12
assert abs(modes[-1] * modes[0] - 1.0) < 1e-12
change = zero_point_change([1.0], couplings, 1.0)
assert abs(change - closed_change(1.0, 1.0, g)) < 1e-12
# Leading estimate and its first relative correction
relative_error = change / (g**2 / 8) - 1
assert abs(relative_error / (-g**2 / 16) - 1) < 0.03
# Detuned cavity
detuned = zero_point_change([1.4], couplings, 1.0)
assert abs(detuned - closed_change(1.4, 1.0, g)) < 1e-12

# Quantum Hamiltonians in a number basis, cavity mode times bright mode
size = 24
big_a = np.diag(np.sqrt(np.arange(1, size + 2)), 1)
a = big_a[:size, :size]
x = a + a.T
x_squared = ((big_a + big_a.T) @ (big_a + big_a.T))[:size, :size]
one = np.eye(size)
number = np.diag(np.arange(size) + 0.5)
bare = np.kron(number, one) + np.kron(one, number)
bilinear = g / 2 * np.kron(x, x)
self_term = g**2 / 4 * np.kron(one, x_squared)
rotating = g / 2 * (np.kron(a, a.T) + np.kron(a.T, a))
levels = np.linalg.eigvalsh(bare + bilinear + self_term)
assert abs(levels[0] - 1 - change) < 1e-9
fock_bilinear = np.linalg.eigvalsh(bare + bilinear)[0] - 1
hess_bilinear = zero_point_change([1.0], [g], 1.0, self_energy=False)
assert abs(fock_bilinear - hess_bilinear) < 1e-9
assert abs(fock_bilinear / (-g**2 / 8) - 1) < 0.05  # next order is g^2
fock_rotating = np.linalg.eigvalsh(bare + rotating)[0] - 1
assert abs(fock_rotating) < 1e-10
# Perturbative parts from matrix elements and an explicit sum over states
first_order = self_term[0, 0]
gaps = np.diag(bare)[1:] - bare[0, 0]
second_order = -np.sum(bilinear[1:, 0]**2 / gaps)
assert abs(first_order - g**2 / 4) < 1e-12
assert abs(second_order + g**2 / 8) < 1e-12

# Free energy: sum over quantum levels against the polariton expression
kT_test = 0.3
z_coupled = np.exp(-levels / kT_test).sum()
z_bare = np.exp(-np.diag(bare) / kT_test).sum()
free_from_levels = -kT_test * np.log(z_coupled / z_bare)
free_formula = free_energy_change(modes[0], modes[-1], 1.0, kT_test)
assert abs(free_from_levels - free_formula) < 1e-9
for kT_scan in np.geomspace(0.05, 20, 40):
    value = free_energy_change(modes[0], modes[-1], 1.0, kT_scan)
    assert 0 < value < change
hot = free_energy_change(modes[0], modes[-1], 1.0, 20.0)
assert abs(hot / (g**2 / (24 * 20.0)) - 1) < 0.01

# Decoupling one molecule lowers the energy by the average share, to leading order
n_test = 40
single = 0.05 / np.sqrt(n_test)
all_in = zero_point_change([1.0], np.full(n_test, single), 1.0)
one_out = zero_point_change([1.0], np.full(n_test - 1, single), 1.0)
assert abs((all_in - one_out) / (all_in / n_test) - 1) < 1e-3
assert abs((all_in - one_out) / (single**2 / 8) - 1) < 1e-3

# Several cavity modes on a uniform ring of molecules: changes add
sites = np.arange(12)
angle = 2 * np.pi * sites / 12
patterns = np.array([np.ones(12) / np.sqrt(12),
                     np.cos(angle) / np.sqrt(6),
                     np.sin(angle) / np.sqrt(6),
                     np.cos(2 * angle) / np.sqrt(6)])
branch = np.array([1.0, 1.1, 1.1, 1.35])
multi = zero_point_change(branch, g * patterns, 1.0)
assert abs(multi - closed_change(branch, 1.0, g).sum()) < 1e-12
assert multi < len(branch) * change

# Worked example with round model parameters; total is for one cavity mode.
# The share per molecule takes every counted mode as resonant. It leaves out
# the branch that starts at zero frequency, which would about double it, and
# no free-space mode sum is subtracted.
vib = 2000.0           # cm^-1
splitting = 100.0      # cm^-1
temperature = 300.0    # K
density = 1.0e28       # m^-3
kT = const.k * temperature / (const.h * const.c * 100)
wavelength = 1 / (100 * vib)
thickness = wavelength / 2
k_max = 2 * np.pi / wavelength
modes_per_area = 2 * k_max**2 / (4 * np.pi)
n_per_mode = density * thickness / modes_per_area

# Explicit count of in-plane waves in a periodic square, two polarizations
side = 200             # side of the square in wavelengths
grid = np.arange(-side, side + 1)
inside = np.sum(grid[:, None]**2 + grid[None, :]**2 <= side**2)
counted = 2 * inside / (side * wavelength)**2
assert abs(counted / modes_per_area - 1) < 0.005
n_formula = density * wavelength**3 / (4 * np.pi)
n_counted = density * thickness / counted
assert abs(n_counted / n_formula - 1) < 0.005

lower, upper = frequencies([vib], [splitting], vib)
total = zero_point_change([vib], [splitting], vib)
estimate = splitting**2 / (8 * vib)
assert abs(total / estimate - 1) < 1e-3
no_self = zero_point_change([vib], [splitting], vib, self_energy=False)
free = free_energy_change(lower, upper, vib, kT)
assert 0 < free < total
share = total / n_per_mode
single_coupling = splitting / np.sqrt(n_per_mode)
threshold = 2 * np.sqrt(2 * vib * kT + kT**2)
assert abs(zero_point_change([vib], [threshold], vib) / kT - 1) < 1e-10
assert total < kT and share < 1e-9 * kT
to_meV = const.h * const.c * 100 / const.e * 1000

print(f"vibration and cavity wavenumber: {vib:.0f} cm^-1")
print(f"polariton splitting: {splitting:.0f} cm^-1")
print(f"splitting / vibration: {splitting / vib:.3f}")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT:.2f} cm^-1")
print(f"lower polariton: {lower:.3f} cm^-1")
print(f"upper polariton: {upper:.3f} cm^-1")
print(f"zero-point change per cavity mode, exact: {total:.5f} cm^-1")
print(f"zero-point change per cavity mode, exact: {total * to_meV:.5f} meV")
print(f"zero-point change per cavity mode, estimate: {estimate:.5f} cm^-1")
print(f"relative error of estimate: {estimate / total - 1:.2e}")
scale = (splitting / vib)**2 * vib / g**2
print(f"self-energy, first order: {first_order * scale:.5f} cm^-1")
print(f"bilinear, second order: {second_order * scale:.5f} cm^-1")
print(f"change without self-energy: {no_self:.5f} cm^-1")
print(f"free-energy change at 300 K: {free:.5f} cm^-1")
print(f"change per cavity mode / kT: {total / kT:.3e}")
print(f"number density: {density:.1e} m^-3")
print(f"wavelength: {wavelength * 1e6:.2f} micrometre")
print(f"cavity thickness: {thickness * 1e6:.2f} micrometre")
print(f"in-plane cutoff: {k_max:.3e} m^-1")
print(f"cavity modes per area: {modes_per_area:.3e} m^-2")
print(f"molecules per area: {density * thickness:.3e} m^-2")
print(f"molecules per mode N: {n_per_mode:.3e}")
print(f"single-molecule coupling, root sum square over counted modes: {single_coupling:.3e} cm^-1")
print(f"zero-point change per molecule: {share:.3e} cm^-1")
print(f"zero-point change per molecule: {share * to_meV:.3e} meV")
print(f"change per molecule / kT: {share / kT:.3e}")
for n in (1, 10**3, 10**6):
    print(f"change per molecule / kT for N = {n}: {total / n / kT:.3e}")
print(f"splitting for change per cavity mode = kT: {threshold:.1f} cm^-1")
print(f"that splitting / vibration: {threshold / vib:.3f}")
print("all tests passed")
```

Running it gives:

```
vibration and cavity wavenumber: 2000 cm^-1
polariton splitting: 100 cm^-1
splitting / vibration: 0.050
temperature: 300 K
thermal energy kT: 208.51 cm^-1
lower polariton: 1950.625 cm^-1
upper polariton: 2050.625 cm^-1
zero-point change per cavity mode, exact: 0.62490 cm^-1
zero-point change per cavity mode, exact: 0.07748 meV
zero-point change per cavity mode, estimate: 0.62500 cm^-1
relative error of estimate: 1.56e-04
self-energy, first order: 1.25000 cm^-1
bilinear, second order: -0.62500 cm^-1
change without self-energy: -0.62549 cm^-1
free-energy change at 300 K: 0.62417 cm^-1
change per cavity mode / kT: 2.997e-03
number density: 1.0e+28 m^-3
wavelength: 5.00 micrometre
cavity thickness: 2.50 micrometre
in-plane cutoff: 1.257e+06 m^-1
cavity modes per area: 2.513e+11 m^-2
molecules per area: 2.500e+22 m^-2
molecules per mode N: 9.947e+10
single-molecule coupling, root sum square over counted modes: 3.171e-04 cm^-1
zero-point change per molecule: 6.282e-12 cm^-1
zero-point change per molecule: 7.789e-13 meV
change per molecule / kT: 3.013e-14
change per molecule / kT for N = 1: 2.997e-03
change per molecule / kT for N = 1000: 2.997e-06
change per molecule / kT for N = 1000000: 2.997e-09
splitting for change per cavity mode = kT: 1873.5 cm^-1
that splitting / vibration: 0.937
all tests passed
```
